**Valence and conduction shifts in a p-d model of tantalum oxynitrides**

A filled p level and an empty d level, separated by D and coupled by V, have the gap G = sqrt(D² + 4V²). If p rises by a, d rises by b and the gap narrows by N, the valence and conduction edges rise by (a + b + N)/2 and (a + b − N)/2. The program asserts these formulas against matrix diagonalization for 300 random parameter sets, and checks that the valence side dominates a narrowing when a + b > 0. It also asserts the p-weight slope, the coupling that cancels the narrowing, and the incomplete screening within a 2p shell. Lattice diagonalizations assert that the conduction edge stays fixed for centred anions on straight bridges, with the same d level on every metal, in ten random half-replaced arrangements, and that full replacement raises the valence edge by a. For D = 3.8 eV, V = 0.5 eV and a = 1.5 eV, the output shows a valence rise of 1.46 eV and a conduction rise of 0.04 eV. A rough electrostatic d shift of 0.69 eV in either direction moves the conduction edge appreciably; when the d level falls, the valence side still contributes more.

## Check in Python

```python
"""Gap narrowing when nitrogen replaces oxygen in a d0 tantalum oxide.

Result under test: a filled p level and an empty d level, coupled by V, have
gap G = sqrt(D^2 + 4 V^2), D = E_d - E_p. If p rises by a, d rises by b and
the gap narrows by N, then
    valence-edge rise    = (a + b + N)/2
    conduction-edge rise = (a + b - N)/2.
The valence side therefore dominates a narrowing exactly when a + b > 0.
A square lattice of d_xy and p orbitals shows how straight metal-anion-metal
bridges can make the edge coupling small.
Energies are in eV and lengths in nm. Material parameters are rough choices.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad


def diagonalize(p_level, d_level, coupling):
    return np.linalg.eigh(np.array([[p_level, coupling],
                                    [coupling, d_level]]))


def edges(p_level, d_level, coupling):
    return diagonalize(p_level, d_level, coupling)[0]


def gap_formula(separation, coupling):
    return np.sqrt(separation**2 + 4 * coupling**2)


def shift_formula(separation, coupling, p_rise, d_rise, new_coupling):
    narrowing = (gap_formula(separation, coupling)
                 - gap_formula(separation - p_rise + d_rise, new_coupling))
    total = p_rise + d_rise
    return np.array([(total + narrowing) / 2, (total - narrowing) / 2])


# Finite shifts: diagonalization against the closed formula.
rng = np.random.default_rng(4)
for _ in range(300):
    sep = rng.uniform(2.0, 6.0)
    v_old, v_new = rng.uniform(0.05, 1.5, 2)
    up_p = rng.uniform(0.1, 0.9) * sep
    up_d = rng.uniform(-0.8, 0.8)
    moved = edges(up_p, sep + up_d, v_new) - edges(0, sep, v_old)
    assert np.allclose(moved, shift_formula(sep, v_old, up_p, up_d, v_new),
                       atol=1e-11)
    if moved[0] > moved[1]:  # the gap has narrowed
        assert (moved[0] > -moved[1]) == (up_p + up_d > 0)
    simple = edges(up_p, sep, v_old) - edges(0, sep, v_old)
    assert simple[0] > simple[1] > 0

# Worked example, with the oxide p level as energy zero.
D, V, A = 3.8, 0.5, 1.5
oxide = edges(0, D, V)
nitride = edges(A, D, V)
shift = nitride - oxide
gap_o, gap_n = np.diff(oxide)[0], np.diff(nitride)[0]


def p_weight(p_level):
    return diagonalize(p_level, D, V)[1][0, 0]**2


step = 1e-4
slope = (edges(step, D, V)[0] - edges(-step, D, V)[0]) / (2 * step)
assert abs(slope - p_weight(0)) < 1e-7
assert abs(p_weight(0) - (1 + D / gap_formula(D, V)) / 2) < 1e-12
assert abs(quad(p_weight, 0, A)[0] - shift[0]) < 1e-9

# Same gap reached by lowering the d level instead.
other = edges(0, D - A, V)
other_shift = other - oxide
assert abs(np.diff(other)[0] - gap_n) < 1e-12
assert -other_shift[1] > abs(other_shift[0])

# Coupling at which the narrowing disappears.
v_limit = np.sqrt(V**2 + A * (2 * D - A) / 4)
assert np.diff(edges(A, D, 0.99 * v_limit))[0] < gap_o
assert np.diff(edges(A, D, 1.01 * v_limit))[0] > gap_o

# Screening of one added proton by one added electron in the same 2p shell.
# The orbital is held fixed; relaxation makes the real level shift much smaller.
# Orbital exponent is one; the ratio does not depend on this length scale.
def radial_density(r):
    return 4 * r**4 * np.exp(-2 * r) / 3


def shell_potential(r):
    inside = quad(radial_density, 0, r)[0] / r
    outside = quad(lambda s: radial_density(s) / s, r, np.inf)[0]
    return inside + outside


attraction = quad(lambda r: radial_density(r) / r, 0, np.inf)[0]
repulsion = quad(lambda r: radial_density(r) * shell_potential(r),
                 0, 40, epsabs=1e-9)[0]
screening = repulsion / attraction
r, s = sp.symbols("r s", positive=True)
rho_r = sp.Rational(4, 3) * r**4 * sp.exp(-2 * r)
rho_s = rho_r.subs(r, s)
inner_charge = sp.integrate(rho_s, (s, 0, r))
exact_repulsion = 2 * sp.integrate(sp.expand(rho_r * inner_charge / r),
                                   (r, 0, sp.oo))
exact_attraction = sp.integrate(rho_r / r, (r, 0, sp.oo))
assert abs(screening - float(exact_repulsion / exact_attraction)) < 1e-6
assert screening < 1


# Periodic square lattice: one d_xy and two bridging p orbitals per cell.
SIZE, HOP, PP_HOP = 6, 1.0, 0.1
CELLS = SIZE**2


def lattice(is_nitrogen, off_centre=0.0, nitrogen_factor=1.0):
    h = np.zeros((3 * CELLS, 3 * CELLS))

    def site(kind, x, y):
        return kind * CELLS + (x % SIZE) * SIZE + y % SIZE

    for x in range(SIZE):
        for y in range(SIZE):
            metal = site(0, x, y)
            h[metal, metal] = D
            for kind, dx, dy in ((1, 1, 0), (2, 0, 1)):
                anion = site(kind, x, y)
                has_n = is_nitrogen[anion - CELLS]
                hop = HOP * (nitrogen_factor if has_n else 1.0)
                h[anion, anion] = A if has_n else 0.0
                h[metal, anion] = hop * (1 + off_centre)
                h[site(0, x + dx, y + dy), anion] = -hop * (1 - off_centre)
            p_x_bond = site(1, x, y)
            for dx, dy, sign in ((0, 0, -1), (0, -1, 1),
                                 (1, 0, 1), (1, -1, -1)):
                h[p_x_bond, site(2, x + dx, y + dy)] = sign * PP_HOP
    h = h + h.T - np.diag(np.diag(h))
    energy, vector = np.linalg.eigh(h)
    top = vector[CELLS:, 2 * CELLS - 1]
    n_weight = np.sum(top[is_nitrogen]**2)
    return energy[2 * CELLS - 1], energy[2 * CELLS], n_weight


all_o = np.zeros(2 * CELLS, dtype=bool)
all_n = np.ones(2 * CELLS, dtype=bool)
off = V / (2 * np.sqrt(2) * HOP)
lat_o, lat_n = lattice(all_o, off), lattice(all_n, off)
assert abs(lat_o[1] - oxide[1]) < 1e-9
assert abs(lat_n[1] - nitride[1]) < 1e-9
assert abs(lat_n[0] - lat_o[0] - A) < 1e-9

centred_o = lattice(all_o)
mixed_rise, mixed_conduction, mixed_weight = [], [], []
for seed in range(10):
    chosen = np.zeros(2 * CELLS, dtype=bool)
    picks = np.random.default_rng(seed).permutation(2 * CELLS)[:CELLS]
    chosen[picks] = True
    top, bottom, weight = lattice(chosen, nitrogen_factor=1.2)
    assert abs(bottom - D) < 1e-9
    assert A / 2 < top - centred_o[0] <= A + 1e-9
    assert weight > 0.5
    mixed_rise.append(top - centred_o[0])
    mixed_conduction.append(bottom - centred_o[1])
    mixed_weight.append(weight)

# Sizes of effects left out of the basic example.
strong_v = 1.2 * V
strong_shift = edges(A, D, strong_v) - oxide
near, far, permittivity = 0.20, 0.35, 4.5
coulomb = const.e / (4 * np.pi * const.epsilon_0 * 1e-9)
d_shift = coulomb / permittivity * (1 / near - 1 / far)
up_shift = edges(A, D + d_shift, V) - oxide
down_shift = edges(A, D - d_shift, V) - oxide
assert d_shift < A and down_shift[0] > -down_shift[1]

# A degenerate t2g shell, far in energy from the other two d orbitals, acts as
# l = 1 with reversed sign of spin-orbit coupling. Its lowest shift is applied
# to the single d level of the two-level model, which gives only a rough size.
spin_orbit = 0.25
angular = np.zeros((3, 3, 3), dtype=complex)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    angular[i, j, k], angular[i, k, j] = -1j, 1j
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]])
so_matrix = -spin_orbit * sum(np.kron(angular[i], pauli[i] / 2)
                              for i in range(3))
so_level = np.linalg.eigvalsh(so_matrix)[0]
assert abs(so_level + spin_orbit / 2) < 1e-12
so_shift = edges(A, D + so_level, V) - edges(0, D + so_level, V)
so_change = (so_shift[0] - so_shift[1]) - (gap_o - gap_n)
thermal = const.k * 300 / const.e


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Input p-d separation in oxide D", D)
show("Input edge coupling V", V)
show("Input nitrogen p-level rise a", A)
show("Fixed-orbital 2p screening of one added proton", screening, "(fraction)")
show("Oxide valence edge", oxide[0])
show("Oxide conduction edge", oxide[1])
show("Nitrogen-case valence edge", nitride[0])
show("Nitrogen-case conduction edge", nitride[1])
show("Oxide gap", gap_o)
show("Nitrogen-case gap", gap_n)
show("Gap narrowing", gap_o - gap_n)
show("Valence-edge rise", shift[0])
show("Conduction-edge rise", shift[1])
show("Valence p weight, oxide", p_weight(0), "(fraction)")
show("Valence p weight, nitrogen case", p_weight(A), "(fraction)")
show("Lower d instead: valence-edge change", other_shift[0])
show("Lower d instead: conduction-edge change", other_shift[1])
show("Coupling that cancels narrowing", v_limit)
show("Lattice p-d hopping h", HOP)
show("Lattice p-p hopping", PP_HOP)
show("Lattice off-centre parameter e", off, "(dimensionless)")
show("Full replacement, lattice valence rise", lat_n[0] - lat_o[0])
show("Full replacement, lattice conduction rise", lat_n[1] - lat_o[1])
show("Half replacement, mean valence rise", np.mean(mixed_rise))
show("Half replacement, smallest valence rise", min(mixed_rise))
show("Half replacement, largest valence rise", max(mixed_rise))
show("Half replacement, largest conduction change",
     np.max(np.abs(mixed_conduction)))
show("Half replacement, mean N weight at top", np.mean(mixed_weight),
     "(fraction)")
show("Stronger Ta-N coupling", strong_v)
show("Stronger coupling: valence rise", strong_shift[0])
show("Stronger coupling: conduction rise", strong_shift[1])
show("Extra-charge distance", near, "nm", 2)
show("Compensating-charge distance", far, "nm", 2)
show("Electronic relative permittivity", permittivity, "(dimensionless)", 1)
show("Estimated electrostatic d shift, magnitude", d_shift)
show("d shifted up: valence change", up_shift[0])
show("d shifted up: conduction change", up_shift[1])
show("d shifted down: valence change", down_shift[0])
show("d shifted down: conduction change", down_shift[1])
show("Ta spin-orbit parameter, rough", spin_orbit)
show("Lowest t2g spin-orbit shift", so_level)
show("Spin-orbit change in gap narrowing", so_change, digits=4)
show("Thermal energy at 300 K", thermal, digits=4)
print("checks complete")
```

Running it gives:

```
Input p-d separation in oxide D: 3.800 eV
Input edge coupling V: 0.500 eV
Input nitrogen p-level rise a: 1.500 eV
Fixed-orbital 2p screening of one added proton: 0.727 (fraction)
Oxide valence edge: -0.065 eV
Oxide conduction edge: 3.865 eV
Nitrogen-case valence edge: 1.396 eV
Nitrogen-case conduction edge: 3.904 eV
Oxide gap: 3.929 eV
Nitrogen-case gap: 2.508 eV
Gap narrowing: 1.421 eV
Valence-edge rise: 1.461 eV
Conduction-edge rise: 0.039 eV
Valence p weight, oxide: 0.984 (fraction)
Valence p weight, nitrogen case: 0.959 (fraction)
Lower d instead: valence-edge change: -0.039 eV
Lower d instead: conduction-edge change: -1.461 eV
Coupling that cancels narrowing: 1.593 eV
Lattice p-d hopping h: 1.000 eV
Lattice p-p hopping: 0.100 eV
Lattice off-centre parameter e: 0.177 (dimensionless)
Full replacement, lattice valence rise: 1.500 eV
Full replacement, lattice conduction rise: 0.039 eV
Half replacement, mean valence rise: 1.345 eV
Half replacement, smallest valence rise: 1.292 eV
Half replacement, largest valence rise: 1.378 eV
Half replacement, largest conduction change: 0.000 eV
Half replacement, mean N weight at top: 0.987 (fraction)
Stronger Ta-N coupling: 0.600 eV
Stronger coupling: valence rise: 1.418 eV
Stronger coupling: conduction rise: 0.082 eV
Extra-charge distance: 0.20 nm
Compensating-charge distance: 0.35 nm
Electronic relative permittivity: 4.5 (dimensionless)
Estimated electrostatic d shift, magnitude: 0.686 eV
d shifted up: valence change: 1.483 eV
d shifted up: conduction change: 0.703 eV
d shifted down: valence change: 1.422 eV
d shifted down: conduction change: -0.608 eV
Ta spin-orbit parameter, rough: 0.250 eV
Lowest t2g spin-orbit shift: -0.125 eV
Spin-orbit change in gap narrowing: -0.0066 eV
Thermal energy at 300 K: 0.0259 eV
checks complete
```
